Dear colleague,

You want to know how much thinner the nitride becomes towards the middle of a wafer when SiH₂Cl₂ must diffuse in from the rim of the stack. One dimensionless number, the interwafer Thiele modulus φ, fixes the answer. I derive it below from stated premises and then put in numbers for Si₃N₄ from SiH₂Cl₂ and NH₃ at 1050 K.

1. Premises

Two parallel, coaxial wafers of radius R face each other across a gap d. Let r be the distance from the common axis and C the number density of SiH₂Cl₂. I assume the following.

(a) The gap is isothermal and in steady state, and d stays constant during growth.
(b) SiH₂Cl₂ moves by Fickian diffusion with a constant coefficient D. There is no bulk flow in the gap and no reaction in the gas.
(c) Each of the two facing surfaces consumes SiH₂Cl₂ at the rate k_s C per unit area. The rate is first order in SiH₂Cl₂ and zero order in NH₃, and k_s is the same everywhere.
(d) The gas outside the stack holds the density at r = R at the value C(R), the same all around the rim.
(e) C is uniform across the gap, so that it depends on r alone. Section 5 shows which parameter must be small for this.

2. The balance on a ring

Take the ring of gas between r and r + dr. Its inner and outer boundaries have areas 2πr d and 2π(r + dr) d, and the outward flux density is −D dC/dr. The net diffusive inflow is therefore

2π D d · d/dr(r dC/dr) · dr.

The ring touches two reacting surfaces, each of area 2πr dr, so the consumption is

2 · k_s C · 2πr dr.

In steady state the two are equal. Dividing by 2πr dr gives

D d · (1/r) d/dr(r dC/dr) = 2 k_s C.

The factor 2 counts the two wafer faces. With the scaled radius x = φ r/R and

φ = R √(2 k_s/(D d)),

the balance becomes

(1/x) d/dx(x dC/dx) = C.

3. The concentration profile

This is the modified Bessel equation of order zero. Its general solution is a combination of I₀(x) and K₀(x). Near the axis K₀ behaves as −ln x, so x dK₀/dx tends to −1. A K₀ term would thus carry a finite flow through a ring of vanishing radius, which means a source or sink on the axis. There is none, so its coefficient is zero.

The remaining solution follows from a power series. Put C proportional to Σ aₙ x²ⁿ with a₀ = 1. The left side of the equation turns aₙ x²ⁿ into 4n² aₙ x²ⁿ⁻², so that 4n² aₙ = aₙ₋₁, and

I₀(x) = Σ (x²/4)ⁿ/(n!)², n = 0, 1, 2, …

Matching the density at the rim, where x = φ, gives

C(r)/C(R) = I₀(φ r/R)/I₀(φ).

4. Effectiveness factor and centre deficit

Define the effectiveness factor η as the consumption on one wafer face divided by what that face would consume if the density were C(R) everywhere:

η = (2/R²) ∫₀ᴿ [C(r)/C(R)] r dr = 2/(φ² I₀(φ)) · ∫₀^φ x I₀(x) dx.

The differential equation supplies the integral. It says x I₀ = d/dx(x dI₀/dx), and dI₀/dx = I₁, so the integral equals φ I₁(φ). Hence

η = 2 I₁(φ)/(φ I₀(φ)).

The flow through the rim gives a check. It is

2πR d · D · dC/dr at r = R, which equals 2π D d φ C(R) I₁(φ)/I₀(φ).

The two faces together consume 2 · πR² k_s C(R) η. Inserting η and 2 k_s R² = φ² D d reproduces the same expression.

Now define the centre-to-edge deficit relative to the edge value:

δ = 1 − C(0)/C(R) = 1 − 1/I₀(φ).

Write q = φ²/4. The series for I₀ has positive terms and begins 1 + q, so I₀(φ) > 1 + q for φ > 0. Its coefficients 1/(n!)² do not exceed 1/n!, and are smaller from n = 2 on, so I₀(φ) < exp(q). Since exp(−q) > 1 − q, these two bounds give

q/(1 + q) < δ < q.

For small φ the two sides merge, and

δ ≈ φ²/4 = k_s R²/(2 D d).

In this limit, doubling the gap at fixed k_s, R and D halves the deficit, while doubling the wafer radius at fixed k_s, D and d multiplies it by four.

For η, differentiating the series gives 2 I₁(φ)/φ = 1 + φ²/8 + …, while I₀(φ) = 1 + φ²/4 + …. The quotient is

η = 1 − φ²/8 + terms of order φ⁴.

To leading order the loss in mean rate is thus half the deficit at the centre.

For large φ, I₁ and I₀ share the leading form exp(φ)/√(2πφ), so η approaches 2/φ. The face then consumes as much as a rim strip of width R/φ exposed to the full density C(R), because 2πR · R/φ is the fraction 2/φ of πR².

5. When the density is uniform across the gap

Let z run from −d/2 to d/2 between the wafers and drop premise (e). Steady diffusion then requires

(1/r) ∂/∂r(r ∂C/∂r) + ∂²C/∂z² = 0.

The product C = A I₀(λr) cos(λz) satisfies this, because the radial part contributes λ²C and the transverse part −λ²C. At the wafer z = d/2 the diffusive flux must feed the reaction: −D ∂C/∂z = k_s C. By symmetry the other wafer gives the same condition. With u = λd/2 and β = k_s d/(2D) it reads

u tan u = β.

Take the root between 0 and π/2, for which C is positive throughout the gap. There tan u > u, so u² < β, and the ratio of wall density to midplane density obeys

cos u > 1 − u²/2 > 1 − β/2.

Expanding the tangent gives u² + u⁴/3 + … = β, hence u² = β − β²/3 + …. The radial modulus of this solution is λR, and since φ² = 4βR²/d²,

(λR)² = φ² u²/β = φ² (1 − β/3 + …).

For a rim density that follows cos(λz), the result of section 3 is therefore recovered as β tends to zero. The parameter that must be small contains the gap d and not the wafer radius R.

6. From density to film thickness

Let the overall reaction be

3 SiH₂Cl₂ + 4 NH₃ → Si₃N₄ + 6 HCl + 6 H₂,

with all the silicon consumed at a point staying in the film there. Each formula unit of nitride then takes three SiH₂Cl₂ molecules, and for a film of uniform density the local growth rate is proportional to k_s C(r). If C(R) is constant in time, the thickness h after a run obeys

h(r)/h(R) = C(r)/C(R).

The centre thickness is h(R)/I₀(φ), and the area-averaged thickness is η h(R).

To obtain k_s, let a molecule that strikes the surface react with probability s, and let the arriving molecules have the Maxwell distribution that belongs to density C and temperature T. With m the molecular mass, the number striking unit area per unit time is

C ∫₀^∞ v √(m/(2πk_BT)) exp(−mv²/(2k_BT)) dv = C √(k_BT/(2πm)).

Therefore

k_s = s √(k_BT/(2πm)).

7. Numerical illustration

Consider a model stack at 1050 K with R = 100 mm and d = 6 mm. The mass of SiH₂Cl₂ is 101 amu. I assume a reaction probability s = 10⁻⁴ and a diffusion coefficient D = 2000 cm²/s, so the results belong to this model.

The surface rate constant is k_s = 1.17 cm/s. The transverse parameter is β = 1.76 × 10⁻⁴, so in the solution of section 5 the wall density lies below the midplane density by a fraction smaller than 8.80 × 10⁻⁵.

The Thiele modulus follows as

φ = R √(2 k_s/(D d)) = 0.442.

The small-φ estimate of the deficit is φ²/4 = 4.89 %. The full expression gives

δ = 1 − 1/I₀(φ) = 4.71 %,

which lies between the bounds 4.66 % and 4.89 % of section 4. The effectiveness factor is η = 0.9763.

For a film 150 nm thick at the edge, the model gives 142.9 nm at the centre and an area average of 146.5 nm.